**Magnon thermal Hall conductivity: bulk formula, ribbons and a relaxing gradient**

The program tests $\kappa_{xy}=-(k_B^2T/\hbar V)\sum_{\mathbf k,n}c_2(f_n)\Omega_n$ for free, number-conserving magnons, where $f_n$ is the Bose occupation, $\Omega_n$ the Berry curvature and $c_2$ the thermal weight. It asserts that the magnon matrix equals the one-flip block of a six-site spin-3/2 Hamiltonian, that $c_2$ agrees with its defining integral, and that the curvature agrees with small-loop phases. At 10 K and 20 K it compares the bulk energy-magnetisation formula with open ribbons, and the full conductivity with the current left after a prepared temperature gradient has dephased. It also asserts the low-temperature powers of the gapless model, which come out as 4.005 for the full result and 2.003 for the Kubo part alone. For the honeycomb example at 20 K, the Kubo part of −7.71 mW/(m K) and the magnetisation part of +2.92 mW/(m K) add to −4.79 mW/(m K). The output also gives sensitivity tests and energy scales for several neglected effects; the largest change among those tried comes from a second-neighbour exchange of 0.15 meV, which reduces the magnitude by 47%. Lowering the exchange and the Dzyaloshinskii-Moriya coupling by the same 7% raises the magnitude by 13%, but this does not fix the size or even the sign of the effect of magnon interactions, which can soften the two couplings by different fractions.

## Numerical verification

```python
# Result under test: thermal Hall conductivity of free, number-conserving magnons
#   kappa_xy = -(kB^2 T / hbar V) sum_{n,k} c2(f_n) Omega_n(k),   j_x = -kappa_xy dT/dy
# f_n: Bose occupation, Omega_n: Berry curvature of band n,
# c2(f) = (1+f) ln^2((1+f)/f) - ln^2 f - 2 Li2(-f).
# It must equal the Kubo part plus the energy-magnetisation part.
# Model: honeycomb ferromagnet, exchange J, Dzyaloshinskii-Moriya coupling D, field B.
# Energies in meV, lengths in nm. "dH" is the k-derivative of H, i.e. hbar times velocity.
# Each "Q" is an energy-squared response per cell (meV^2 nm^2): kappa = -Q/(hbar T V_cell).
import numpy as np
import scipy.sparse as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import spence

MEV = 1e-3 * sc.e
KB = sc.k / MEV
MU_B = sc.physical_constants['Bohr magneton'][0]
S, J, D = 1.5, 2.0, 0.3
LATTICE, LAYER, FIELD = 0.69, 0.66, 5.0
GAP = 2 * MU_B * FIELD / MEV
T_MAIN = 20.0
A1 = LATTICE * np.array([1.0, 0.0])
A2 = LATTICE * np.array([0.5, np.sqrt(3) / 2])
BASIS = [np.zeros(2), (A1 + A2) / 3]
AREA = A1[0] * A2[1] - A1[1] * A2[0]
# bond: sublattice i, sublattice j, cell offset of j along A1 and A2, DM sign (0 = exchange)
BONDS = [(0, 1, 0, 0, 0), (0, 1, -1, 0, 0), (0, 1, 0, -1, 0)]
for sub, sign in ((0, 1), (1, -1)):
    BONDS += [(sub, sub, 1, 0, sign), (sub, sub, -1, 1, sign), (sub, sub, 0, -1, sign)]


def hopping(nu):
    return -1j * D * S * nu if nu else -J * S + 0j


def bond_vector(i, j, dm, dn):
    return dm * A1 + dn * A2 + BASIS[j] - BASIS[i]


def bose(energy, T):
    return 1 / np.expm1(np.clip(energy / (KB * T), 1e-14, 500))


def c2(f):
    return ((1 + f) * np.log((1 + f) / f)**2 - np.log(f)**2 - 2 * spence(1 + f))


def dagger(M):
    return np.conj(np.swapaxes(M, -1, -2))


def bands(k, gap=GAP):
    """Energies, Berry curvatures, energy-current matrices, eigenvectors at points k."""
    H = np.zeros((len(k), 2, 2), complex)
    dH = np.zeros((2, len(k), 2, 2), complex)
    H[:, 0, 0] = H[:, 1, 1] = 3 * J * S + gap
    for i, j, dm, dn, nu in BONDS:
        R = bond_vector(i, j, dm, dn)
        t = hopping(nu) * np.exp(1j * (k @ R))
        H[:, i, j] += t
        H[:, j, i] += t.conj()
        for c in (0, 1):
            dH[c, :, i, j] += 1j * R[c] * t
            dH[c, :, j, i] += (1j * R[c] * t).conj()
    E, U = np.linalg.eigh(H)
    vel = dagger(U) @ dH @ U
    current = dagger(U) @ (0.5 * (dH @ H + H @ dH)) @ U
    lower = -2 * np.imag(vel[0, :, 0, 1] * vel[1, :, 1, 0]) / (E[:, 0] - E[:, 1])**2
    return E, np.stack([lower, -lower], axis=1), current, U


def q_berry(E, Om, T):
    return (KB * T)**2 * np.sum(c2(bose(E, T)) * Om, axis=1)


def q_kubo(E, current, T):
    f = bose(E, T)
    jx, jy = current
    pair = jy[:, 0, 1] * jx[:, 1, 0] - jy[:, 1, 0] * jx[:, 0, 1]
    return np.real(-1j * (f[:, 0] - f[:, 1]) * pair) / (E[:, 0] - E[:, 1])**2


def q_magnetisation(E, Om, T):
    """Bulk formula for the energy-magnetisation part."""
    f, x = bose(E, T), E / (KB * T)
    delta = E - E[:, ::-1]
    tail = (KB * T)**2 * (-x * np.log1p(-np.exp(-x)) + spence(1 - np.exp(-x)))
    return np.sum(Om * (f * (E * delta - delta**2 / 4) + 2 * tail), axis=1)


def to_kappa(Q, T):
    """mW/(m K) from Q per cell in meV^2 nm^2."""
    return -Q / AREA * MEV**2 / (sc.hbar * T * LAYER * 1e-9) * 1e3


def ribbon(rows, T, n_kx=48):
    """Open ribbon: magnetisation trace, and current left after interband dephasing
    of a state prepared in local equilibrium with 1/T(y) proportional to 1 + g y."""
    kx = 2 * np.pi / LATTICE * (np.arange(n_kx) + 0.5) / n_kx
    dim = 2 * rows
    H = np.zeros((n_kx, dim, dim), complex)
    v = np.zeros_like(H)
    y = np.array([n * A2[1] + BASIS[s][1] for n in range(rows) for s in (0, 1)])
    y -= y.mean()
    for p in range(dim):
        H[:, p, p] += GAP
    for n in range(rows):
        for i, j, dm, dn, nu in BONDS:
            if not 0 <= n + dn < rows:
                continue
            p, q = 2 * n + i, 2 * (n + dn) + j
            x = bond_vector(i, j, dm, dn)[0]
            t = hopping(nu) * np.exp(1j * kx * x)
            H[:, p, q] += t
            H[:, q, p] += t.conj()
            v[:, p, q] += 1j * x * t
            v[:, q, p] += (1j * x * t).conj()
            if nu == 0:
                H[:, p, p] += J * S
                H[:, q, q] += J * S
    mean_y = 0.5 * (y[:, None] + y[None, :])
    H1, v1 = mean_y * H, mean_y * v
    E, U = np.linalg.eigh(H)
    f = bose(E, T)
    density = (U * f[:, None, :]) @ dagger(U)
    dJ = 0.5 * (v1 @ H + H @ v1 + v @ H1 + H1 @ v)
    magnet = np.einsum('kij,kji->k', density, dJ).real.mean()
    J0 = dagger(U) @ (0.5 * (v @ H + H @ v)) @ U
    H1e = dagger(U) @ H1 @ U
    diff = E[:, :, None] - E[:, None, :]
    f_mid = bose(0.5 * (E[:, :, None] + E[:, None, :]), T)
    near = np.abs(diff) < 1e-6
    slope = np.where(near, -f_mid * (1 + f_mid) / (KB * T),
                     (f[:, :, None] - f[:, None, :]) / np.where(near, 1.0, diff))
    window = 4.0 / (J * S)          # width of the Gaussian time average, hbar/meV
    kept = slope * H1e * np.exp(-0.5 * (diff * window)**2)
    return magnet, np.einsum('kij,kji->k', kept, J0).real.mean()


# --- magnon matrix against the one-flip block of the full spin Hamiltonian (hexagon)
sites = [(0, 0, 0), (0, 0, 1), (1, 0, 0), (1, -1, 1), (1, -1, 0), (0, -1, 1)]
m = S - np.arange(int(2 * S + 1))
sz1 = sp.diags(m)
sp1 = sp.diags(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
levels = len(m)


def on_site(op, p):
    left, right = sp.identity(levels**p), sp.identity(levels**(5 - p))
    return sp.kron(sp.kron(left, op), right, format='csr')


SZ = [on_site(sz1, p) for p in range(6)]
SP = [on_site(sp1, p) for p in range(6)]
SX = [0.5 * (o + o.T) for o in SP]
SY = [-0.5j * (o - o.T) for o in SP]
spin_H = -GAP * sum(SZ[1:], SZ[0])
magnon_H = GAP * np.eye(6, dtype=complex)
for p, (cm, cn, s) in enumerate(sites):
    for i, j, dm, dn, nu in BONDS:
        target = (cm + dm, cn + dn, j)
        if i != s or target not in sites:
            continue
        q = sites.index(target)
        magnon_H[p, q] += hopping(nu)
        magnon_H[q, p] += np.conj(hopping(nu))
        if nu:
            spin_H = spin_H + D * nu * (SX[p] @ SY[q] - SY[p] @ SX[q])
        else:
            spin_H = spin_H - J * (SX[p] @ SX[q] + SY[p] @ SY[q] + SZ[p] @ SZ[q])
            magnon_H[p, p] += J * S
            magnon_H[q, q] += J * S
spin_H = sp.csr_matrix(spin_H)
flips = [levels**(5 - p) for p in range(6)]
block = spin_H[flips][:, flips].toarray() - spin_H[0, 0] * np.eye(6)
spin_error = np.max(np.abs(block - magnon_H))
assert spin_error < 1e-10

# --- c2 against its defining integral
for x in (0.3, 2.0, 6.0):
    integral = quad(lambda u: u**2 / (4 * np.sinh(u / 2)**2), x, x + 60)[0]
    assert abs(c2(1 / np.expm1(x)) / integral - 1) < 1e-7

# --- Berry curvature against the phase around a small loop
h = 2e-3 / LATTICE
for centre in (np.array([1.3, 2.1]), np.array([5.0, 0.6])):
    loop = centre + 0.5 * h * np.array([[-1, -1], [1, -1], [1, 1], [-1, 1]])
    u = bands(loop)[3][:, :, 0]
    links = np.prod([np.vdot(u[a], u[(a + 1) % 4]) for a in range(4)])
    curvature = bands(centre[None, :])[1][0, 0]
    assert abs(-np.angle(links) / h**2 - curvature) < 1e-4 * abs(curvature) + 1e-7

# --- bulk sums over the Brillouin zone
N = 96
recip = 2 * np.pi * np.linalg.inv(np.array([A1, A2])).T
u1, u2 = np.meshgrid((np.arange(N) + 0.5) / N, (np.arange(N) + 0.5) / N)
mesh = u1.reshape(-1, 1) * recip[0] + u2.reshape(-1, 1) * recip[1]
E, Om, current, _ = bands(mesh)
chern = 2 * np.pi * Om.mean(axis=0) / AREA
assert np.all(np.abs(np.abs(chern) - 1) < 1e-6)

# --- real edges and a real temperature gradient against the bulk formulas
ribbon_results = {}
for T in (10.0, T_MAIN):
    narrow, wide = ribbon(30, T), ribbon(40, T)
    edge_mag = (wide[0] - narrow[0]) / 10
    relaxed = -(wide[1] - narrow[1]) / 10
    total = q_berry(E, Om, T).mean()
    kubo = q_kubo(E, current, T).mean()
    bulk_mag = q_magnetisation(E, Om, T).mean()
    assert abs(edge_mag - bulk_mag) < 1e-5 * abs(bulk_mag)
    assert abs(kubo + edge_mag - total) < 1e-4 * abs(total)
    assert abs(relaxed - total) < 1e-3 * abs(total)   # finite time window and width
    assert abs(kubo - total) > 0.1 * abs(total)       # Kubo alone is wrong
    ribbon_results[T] = (edge_mag, relaxed)

# --- low-temperature powers without a gap: full result T^4, Kubo alone T^2
low = []
for T in (0.001 * J * S / KB, 0.002 * J * S / KB):
    k_max = np.sqrt(160 * KB * T / (J * S)) / LATTICE
    radius = (np.arange(400) + 0.5) / 400 * k_max
    angle = 2 * np.pi * (np.arange(12) + 0.25) / 12
    rr, aa = (g.ravel() for g in np.meshgrid(radius, angle))
    e0, o0, j0, _ = bands(np.stack([rr * np.cos(aa), rr * np.sin(aa)], 1), gap=0.0)
    weight = rr * k_max
    low.append((np.sum(weight * q_berry(e0, o0, T)) / T,
                np.sum(weight * q_kubo(e0, j0, T)) / T))
power_full = np.log2(low[1][0] / low[0][0])
power_kubo = np.log2(low[1][1] / low[0][1])
assert abs(power_full - 4) < 0.15 and abs(power_kubo - 2) < 0.15

# --- worked example
T = T_MAIN
special = np.array([[0.0, 0.0], [4 * np.pi / (3 * LATTICE), 0.0]])
Es, Os, _, _ = bands(special)
fs = bose(Es, T)
kappa = to_kappa(q_berry(E, Om, T).mean(), T)
by_band = [to_kappa(((KB * T)**2 * c2(bose(E[:, b], T)) * Om[:, b]).mean(), T)
           for b in (0, 1)]
print(f"spin S = {S}, J = {J} meV, D = {D} meV, field = {FIELD} T")
print(f"lattice constant = {LATTICE} nm, layer spacing = {LAYER} nm")
print(f"cell area = {AREA:.4f} nm^2, Zeeman gap = {GAP:.4f} meV")
print(f"T = {T} K, kB T = {KB*T:.4f} meV")
print(f"spin-block check, largest error = {spin_error:.1e} meV")
print(f"Gamma energies = {Es[0,0]:.4f}, {Es[0,1]:.4f} meV")
print(f"K energies = {Es[1,0]:.4f}, {Es[1,1]:.4f} meV")
print(f"band gap at K = {Es[1,1]-Es[1,0]:.4f} meV")
print(f"occupation, lower band: Gamma {fs[0,0]:.4f}, K {fs[1,0]:.5f}")
print(f"occupation, upper band at K = {fs[1,1]:.5f}")
print(f"c2, lower band: Gamma {c2(fs[0,0]):.4f}, K {c2(fs[1,0]):.4f}")
print(f"c2, upper band at K = {c2(fs[1,1]):.4f}")
print(f"Berry curvature, lower band at K = {Os[1,0]:.4f} nm^2")
print(f"Chern numbers, lower and upper = {chern[0]:.6f}, {chern[1]:.6f}")
print("T (K): Kubo, magnetisation, total in mW/(m K); Kubo/total")
for temp in (5.0, 10.0, 20.0, 30.0):
    a = to_kappa(q_kubo(E, current, temp).mean(), temp)
    b = to_kappa(q_magnetisation(E, Om, temp).mean(), temp)
    c = to_kappa(q_berry(E, Om, temp).mean(), temp)
    print(f"{temp:4.0f}: {a:.5g}, {b:.5g}, {c:.5g}; {a/c:.3f}")
print(f"kappa_xy at {T:.0f} K = {kappa:.5f} mW/(m K)")
print(f"  = {kappa*1e-3*LAYER*1e-9:.4e} W/K per layer")
print(f"lower band part = {by_band[0]:.5f} mW/(m K)")
print(f"upper band part = {by_band[1]:.5f} mW/(m K)")
print(f"ribbon magnetisation part = {to_kappa(ribbon_results[T][0], T):.5f} mW/(m K)")
print(f"dephased gradient state = {to_kappa(ribbon_results[T][1], T):.5f} mW/(m K)")
print(f"gapless low-T power, full = {power_full:.3f}")
print(f"gapless low-T power, Kubo alone = {power_kubo:.3f}")

# --- sensitivity tests and energy scales for neglected effects
# (soft: exchange and DM coupling lowered by the same fraction, not an interaction estimate)
per_site = bose(E, T).sum(axis=1).mean() / 2
soft = GAP + (E - GAP) * (1 - per_site / S)
k_soft = to_kappa(q_berry(soft, Om, T).mean(), T)
J2, J_LAYER, DAMPING = 0.15, 0.1, 0.01
cosines = np.cos(mesh @ A1) + np.cos(mesh @ A2) + np.cos(mesh @ (A2 - A1))
k_second = to_kappa(q_berry(E + 2 * J2 * S * (3 - cosines)[:, None], Om, T).mean(), T)
kz = 2 * np.pi * (np.arange(16) + 0.5) / 16
k_stack = np.mean([to_kappa(q_berry(E + 2 * J_LAYER * S * (1 - np.cos(z)), Om, T).mean(), T)
                   for z in kz])
magnetisation = 2 * 2 * MU_B * S / (AREA * LAYER * 1e-27)
dipolar = sc.mu_0 * magnetisation * 2 * MU_B / MEV
width = DAMPING * Es[1].mean()
print(f"thermal magnons per site = {per_site:.4f}, over S = {per_site/S:.4f}")
print(f"kappa_xy, J and D lowered equally = {k_soft:.5f} mW/(m K), {100*(k_soft/kappa-1):+.1f} %")
print(f"second-neighbour exchange tried = {J2} meV")
print(f"kappa_xy with it = {k_second:.5f} mW/(m K), {100*(k_second/kappa-1):+.1f} %")
print(f"interlayer exchange tried = {J_LAYER} meV")
print(f"kappa_xy with it = {k_stack:.5f} mW/(m K), {100*(k_stack/kappa-1):+.1f} %")
print(f"damping tried = {DAMPING}, linewidth at K = {width:.4f} meV")
print(f"linewidth / band gap at K = {width/(Es[1,1]-Es[1,0]):.4f}")
print(f"dipolar energy = {dipolar:.4f} meV, over Zeeman gap = {dipolar/GAP:.4f}")
print("verified")
```

It prints:

```
spin S = 1.5, J = 2.0 meV, D = 0.3 meV, field = 5.0 T
lattice constant = 0.69 nm, layer spacing = 0.66 nm
cell area = 0.4123 nm^2, Zeeman gap = 0.5788 meV
T = 20.0 K, kB T = 1.7235 meV
spin-block check, largest error = 6.2e-15 meV
Gamma energies = 0.5788, 18.5788 meV
K energies = 7.2406, 11.9171 meV
band gap at K = 4.6765 meV
occupation, lower band: Gamma 2.5054, K 0.01521
occupation, upper band at K = 0.00099
c2, lower band: Gamma 2.9551, K 0.4253
c2, upper band at K = 0.0633
Berry curvature, lower band at K = 0.2939 nm^2
Chern numbers, lower and upper = 1.000000, -1.000000
T (K): Kubo, magnetisation, total in mW/(m K); Kubo/total
   5: -0.038504, 0.035302, -0.0032018; 12.026
  10: -0.71959, 0.46742, -0.25217; 2.854
  20: -7.7073, 2.9186, -4.7888; 1.609
  30: -16.502, 4.5702, -11.932; 1.383
kappa_xy at 20 K = -4.78878 mW/(m K)
  = -3.1606e-12 W/K per layer
lower band part = -5.18667 mW/(m K)
upper band part = 0.39789 mW/(m K)
ribbon magnetisation part = 2.91855 mW/(m K)
dephased gradient state = -4.78878 mW/(m K)
gapless low-T power, full = 4.005
gapless low-T power, Kubo alone = 2.003
thermal magnons per site = 0.1101, over S = 0.0734
kappa_xy, J and D lowered equally = -5.40024 mW/(m K), +12.8 %
second-neighbour exchange tried = 0.15 meV
kappa_xy with it = -2.54949 mW/(m K), -46.8 %
interlayer exchange tried = 0.1 meV
kappa_xy with it = -4.32815 mW/(m K), -9.6 %
damping tried = 0.01, linewidth at K = 0.0958 meV
linewidth / band gap at K = 0.0205
dipolar energy = 0.0297 meV, over Zeeman gap = 0.0514
verified
```
